# Charging of an oxide film by argon ions in directional etching: a numerical check

```python
# Result under test: an oxide film on a held conductor, hit by a constant flux of
# singly charged ions, charges to voltage V in the time t = C V / (e flux), where
# C = eps0 eps_r / thickness, as long as electrons are kept away by the sheath.
# Symbols: drop = plasma potential minus surface potential (V); te = electron
# temperature (V); float_drop = drop at which electron and ion fluxes are equal;
# rate = voltage gained by the film per second. SI units inside, others in print.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e, eps0, me, hbar = sc.e, sc.epsilon_0, sc.m_e, sc.hbar

# Chosen inputs (rough typical values for an argon step on silicon dioxide)
flux, thickness, eps_r, target = 1e19, 1e-6, 3.9, 50.0
te, start_drop, low_start = 3.0, 100.0, 60.0
ion_mass = 39.95 * sc.atomic_mass
gamma = 0.1                       # secondary electrons per ion
resistivity = 1e12                # ohm m
breakdown_field = 1e9             # V/m
barrier, mass_ratio = 3.1, 0.42   # eV, tunnelling mass / electron mass
doping, eps_si, temperature = 1e21, 11.7 * eps0, 300.0
chuck_thickness, chuck_eps = 1e-4, 9.0
pressure_mtorr, cross_section = 5.0, 1e-18
site_density, drift = 1e19, 5.0   # surface sites per m2, allowed drift in V

# Derived formulas
current = e * flux
cap = eps0 * eps_r / thickness
rate = current / cap
time_50 = target / rate
sheet = cap * target
field = target / thickness
bohm_speed = np.sqrt(e * te / ion_mass)
edge_density = flux / bohm_speed
float_drop = 0.5 * te * np.log(ion_mass / (2 * np.pi * me))
tau = te / rate


def closed_rise(t, drop0):
    """Film voltage at time t with electrons included, closed form."""
    y0 = np.exp((drop0 - float_drop) / te)
    return drop0 - float_drop - te * np.log1p((y0 - 1) * np.exp(-t / tau))


def integrate(drop0, end, gam=0.0, leak_time=np.inf, ramp=0.0):
    """Numerical film voltage; ramp = speed at which the back bias is lowered."""
    def slope(t, v):
        drop = drop0 - v + ramp * t
        return rate * (1 + gam - np.exp((float_drop - drop) / te)) - v / leak_time
    run = solve_ivp(slope, (0, end), [0.0], method="DOP853", rtol=1e-10,
                    atol=1e-10, max_step=5e-5, dense_output=True)
    assert run.success
    return lambda t: run.sol(t)[0]


def reach_time(history, volts, end):
    return brentq(lambda t: history(t) - volts, 0, end, xtol=1e-14)


def stack_capacitance(below, gap):
    """Finite-difference Poisson: charge per volt at the film surface.
    below = list of (thickness, eps_r) from the held electrode upward;
    above the surface lies a vacuum gap ending on a fixed potential."""
    cells = 40
    links = []
    for width, eps in below + [(gap, 1.0)]:
        links += [eps0 * eps * cells / width] * cells
    links = np.array(links)
    matrix = np.diag(links[:-1] + links[1:])
    matrix -= np.diag(links[1:-1], 1) + np.diag(links[1:-1], -1)
    charge = np.zeros(len(links) - 1)
    surface = cells * len(below) - 1
    charge[surface] = 1.0
    return 1.0 / np.linalg.solve(matrix, charge)[surface]


# Child-law sheath (ions starting at rest, no electrons): wall field, thickness,
# transit time; a sheath with electrons and ion entry speed is thicker
def wall_field(drop):
    return 2 * np.sqrt(current / eps0) * (ion_mass * drop / (2 * e)) ** 0.25


sheath = 4 * start_drop / (3 * wall_field(start_drop))
impact_speed = np.sqrt(2 * e * start_drop / ion_mass)
transit = 3 * sheath / impact_speed
sheath_share = eps0 * (wall_field(start_drop)
                       - wall_field(start_drop - target)) / sheet
sheath_run = solve_ivp(
    lambda z, s: [s[1], current / (eps0 * np.sqrt(2 * e * s[0] / ion_mass))],
    (0, 0.9 * sheath), [start_drop, -wall_field(start_drop)],
    method="DOP853", rtol=1e-11, atol=1e-9)
assert sheath_run.success
assert abs(sheath_run.y[0, -1] / (start_drop * 0.1 ** (4 / 3)) - 1) < 1e-5
# the ion charge held in the sheath, divided by the current, is the transit time
assert abs(eps0 * wall_field(start_drop) / current / transit - 1) < 1e-10

# Film capacitance from Poisson's equation; the gap takes a share below 0.1 %
assert abs(stack_capacitance([(thickness, eps_r)], sheath) / cap - 1) < 1e-3

# Floating drop from the Maxwellian flux of electrons that pass the barrier
tail = quad(lambda w: w * np.exp(-w * w / 2),
            np.sqrt(2 * float_drop / te), np.inf, epsabs=1e-14)[0]
electron_flux = edge_density * np.sqrt(e * te / me) / np.sqrt(2 * np.pi) * tail
assert abs(electron_flux / flux - 1) < 1e-6

# Charging with electrons: numerical history against the formulas
history = integrate(start_drop, 4e-3)
for t in np.linspace(2e-4, 4e-3, 20):
    assert abs(history(t) - closed_rise(t, start_drop)) < 1e-5
assert abs(reach_time(history, target, 2e-3) / time_50 - 1) < 1e-5
low_history = integrate(low_start, 4e-3)
final_rise, low_rise = start_drop - float_drop, low_start - float_drop
assert abs(history(4e-3) - final_rise) < 1e-3
assert abs(low_history(4e-3) - low_rise) < 1e-3 and low_rise < target
end_ratio = np.exp((float_drop - start_drop + target) / te)

# Secondary electrons, leakage (tested with a fast leak), and the bias ramp
time_gamma = time_50 / (1 + gamma)
assert abs(reach_time(integrate(start_drop, 2e-3, gam=gamma), target, 1.5e-3)
           / time_gamma - 1) < 1e-5


def leaky_time(leak):
    return -leak * np.log1p(-target / (rate * leak))


assert abs(reach_time(integrate(start_drop, 2e-3, leak_time=1e-2), target, 1.7e-3)
           / leaky_time(1e-2) - 1) < 1e-5
leak_time = resistivity * eps0 * eps_r
leak_shift = leaky_time(leak_time) / time_50 - 1
ramped = integrate(start_drop, 1e-3, ramp=rate)
ramped_drop = start_drop - ramped(1e-3) + rate * 1e-3
assert abs(ramped_drop - start_drop) < 1e-5
assert abs(ramped(1e-3) / (rate * 1e-3) - 1) < 1e-6
ramp_limit = breakdown_field * thickness / rate

# Tunnelling exponent through the triangular barrier, against the action integral
mass = mass_ratio * me
exponent = 4 * np.sqrt(2 * mass) * (barrier * e) ** 1.5 / (3 * hbar * e * field)
exit_depth = barrier / field
assert exit_depth < thickness
action = quad(lambda x: np.sqrt(max(0.0, 1 - x)), 0, 1)[0]
action *= 2 * exit_depth * np.sqrt(2 * mass * barrier * e) / hbar
assert abs(action / exponent - 1) < 1e-6

# Silicon below the oxide: deep depletion (p-type, dark) and accumulation (n-type)
depletion_width = sheet / (e * doping)
depletion_drop = sheet ** 2 / (2 * eps_si * e * doping)
drop_integral = depletion_width * quad(
    lambda x: (sheet - e * doping * depletion_width * x) / eps_si, 0, 1)[0]
assert abs(drop_integral / depletion_drop - 1) < 1e-9
thermal = sc.k * temperature / e
drive = sheet ** 2 / (2 * eps_si * thermal * e * doping)
accumulation_drop = thermal * np.log(drive)
exact_bend = brentq(lambda u: quad(np.expm1, 0, u)[0] - drive, 1, 20)
assert abs(accumulation_drop / (thermal * exact_bend) - 1) < 2e-3
sheet_ptype = brentq(lambda s: s / cap + s * s / (2 * eps_si * e * doping)
                     - target, 0, sheet)
time_ptype = sheet_ptype / current

# Wafer on a chuck dielectric whose electrode, not the wafer, is held
cap_chuck = eps0 * chuck_eps / chuck_thickness
cap_series = 1 / (1 / cap + 1 / cap_chuck)
stack = [(chuck_thickness, chuck_eps), (thickness, eps_r)]
assert abs(stack_capacitance(stack, sheath) / cap_series - 1) < 1e-2
time_chuck = cap_series * target / current

# Collisions in the sheath (change the ion energy, not the charge delivered)
gas_density = pressure_mtorr * 1e-3 * sc.torr / (sc.k * temperature)
free_path = 1 / (gas_density * cross_section)
uncollided = np.exp(-sheath / free_path)

pulse = drift / rate
pulses = site_density / (flux * pulse)

print(f"Ion flux: {flux:.1e} m^-2 s^-1 = {flux*1e-4:.1e} cm^-2 s^-1")
print(f"Oxide thickness: {thickness*1e9:.0f} nm; relative permittivity: {eps_r}")
print(f"Ion current density: {current*0.1:.4f} mA/cm2")
print(f"Film capacitance: {cap*1e5:.3f} nF/cm2")
print(f"Charging rate: {rate*1e-3:.2f} V/ms")
print(f"Time to {target:.0f} V: {time_50*1e3:.3f} ms")
print(f"Surface charge at {target:.0f} V: {sheet*1e2:.4f} uC/cm2")
print(f"Ion dose at {target:.0f} V: {sheet/e*1e-4:.3e} cm^-2")
print(f"Oxide field at {target:.0f} V: {field*1e-8:.2f} MV/cm")
print(f"Electron temperature: {te:.1f} eV")
print(f"Bohm speed of argon ions: {bohm_speed*1e-3:.3f} km/s")
print(f"Density at sheath edge: {edge_density*1e-6:.2e} cm^-3")
print(f"Floating drop: {float_drop:.2f} V")
print(f"Initial sheath drop: {start_drop:.0f} V")
print(f"Electron/ion flux ratio after {target:.0f} V rise: {end_ratio:.2e}")
print(f"Relaxation time tau: {tau*1e3:.4f} ms")
for t in (0.5e-3, 1e-3, 1.5e-3, 2e-3, 3e-3):
    print(f"Film voltage at {t*1e3:.1f} ms, electrons included: "
          f"{closed_rise(t, start_drop):.2f} V")
print(f"Final rise from {start_drop:.0f} V start: {final_rise:.2f} V")
print(f"Final rise from {low_start:.0f} V start: {low_rise:.2f} V")
print(f"Least initial drop for {target:.0f} V rise: {float_drop+target:.2f} V")
print(f"Pulse length for {drift:.0f} eV energy drift: {pulse*1e3:.4f} ms")
print(f"Assumed surface site density: {site_density*1e-4:.1e} cm^-2")
print(f"Pulses for one ion per surface site: {pulses:.0f}")
print(f"Ramp: sheath drop after 1 ms: {ramped_drop:.3f} V")
print(f"Ramp: film voltage after 1 ms: {ramped(1e-3):.2f} V")
print(f"Assumed breakdown field: {breakdown_field*1e-8:.0f} MV/cm")
print(f"Ramp: time to breakdown field if tunnelling is left out: {ramp_limit*1e3:.1f} ms")
print(f"Time with {gamma} secondary electrons per ion: {time_gamma*1e3:.3f} ms")
print(f"Assumed oxide resistivity: {resistivity*100:.0e} ohm cm")
print(f"Oxide leakage relaxation time: {leak_time:.1f} s")
print(f"Relative change of time by leakage: {leak_shift:.1e}")
print(f"Tunnel barrier: {barrier} eV; mass ratio: {mass_ratio}")
print(f"Tunnelling exponent: {exponent:.0f}; exit depth: {exit_depth*1e9:.0f} nm")
print(f"log10 of tunnelling probability: {-exponent/np.log(10):.0f}")
print(f"Child-law sheath thickness at start: {sheath*1e3:.2f} mm")
print(f"Child-law sheath field at wall at start: {wall_field(start_drop)*1e-5:.3f} kV/cm")
print(f"Surface charge share tied to sheath change: {sheath_share:.1e}")
print(f"Ion transit time through Child-law sheath: {transit*1e6:.3f} us")
print(f"Gas pressure: {pressure_mtorr:.0f} mTorr; "
      f"cross section: {cross_section*1e4:.0e} cm2")
print(f"Ion free path: {free_path*1e3:.1f} mm; uncollided share in Child-law sheath: {uncollided:.2f}")
print(f"Silicon doping: {doping*1e-6:.0e} cm^-3; temperature: {temperature:.0f} K")
print(f"n-type silicon, accumulation drop: {accumulation_drop:.3f} V")
print(f"p-type silicon in the dark, depletion width: {depletion_width*1e6:.1f} um")
print(f"p-type silicon in the dark, extra drop: {depletion_drop:.1f} V")
print(f"p-type silicon, peak field: {sheet/eps_si*1e-8:.3f} MV/cm")
print(f"p-type silicon, time to {target:.0f} V in total: {time_ptype*1e3:.3f} ms")
print(f"Chuck dielectric: {chuck_thickness*1e3:.1f} mm, permittivity {chuck_eps}")
print(f"Chuck capacitance: {cap_chuck*1e5:.4f} nF/cm2")
print(f"On chuck, time to {target:.0f} V in total: {time_chuck*1e3:.4f} ms")
print("success")
```

Running it gives:

```
Ion flux: 1.0e+19 m^-2 s^-1 = 1.0e+15 cm^-2 s^-1
Oxide thickness: 1000 nm; relative permittivity: 3.9
Ion current density: 0.1602 mA/cm2
Film capacitance: 3.453 nF/cm2
Charging rate: 46.40 V/ms
Time to 50 V: 1.078 ms
Surface charge at 50 V: 0.1727 uC/cm2
Ion dose at 50 V: 1.078e+12 cm^-2
Oxide field at 50 V: 0.50 MV/cm
Electron temperature: 3.0 eV
Bohm speed of argon ions: 2.692 km/s
Density at sheath edge: 3.72e+09 cm^-3
Floating drop: 14.04 V
Initial sheath drop: 100 V
Electron/ion flux ratio after 50 V rise: 6.22e-06
Relaxation time tau: 0.0647 ms
Film voltage at 0.5 ms, electrons included: 23.20 V
Film voltage at 1.0 ms, electrons included: 46.40 V
Film voltage at 1.5 ms, electrons included: 69.58 V
Film voltage at 2.0 ms, electrons included: 85.67 V
Film voltage at 3.0 ms, electrons included: 85.96 V
Final rise from 100 V start: 85.96 V
Final rise from 60 V start: 45.96 V
Least initial drop for 50 V rise: 64.04 V
Pulse length for 5 eV energy drift: 0.1078 ms
Assumed surface site density: 1.0e+15 cm^-2
Pulses for one ion per surface site: 9280
Ramp: sheath drop after 1 ms: 100.000 V
Ramp: film voltage after 1 ms: 46.40 V
Assumed breakdown field: 10 MV/cm
Ramp: time to breakdown field if tunnelling is left out: 21.6 ms
Time with 0.1 secondary electrons per ion: 0.980 ms
Assumed oxide resistivity: 1e+14 ohm cm
Oxide leakage relaxation time: 34.5 s
Relative change of time by leakage: 1.6e-05
Tunnel barrier: 3.1 eV; mass ratio: 0.42
Tunnelling exponent: 483; exit depth: 62 nm
log10 of tunnelling probability: -210
Child-law sheath thickness at start: 2.32 mm
Child-law sheath field at wall at start: 0.574 kV/cm
Surface charge share tied to sheath change: 4.7e-05
Ion transit time through Child-law sheath: 0.317 us
Gas pressure: 5 mTorr; cross section: 1e-14 cm2
Ion free path: 6.2 mm; uncollided share in Child-law sheath: 0.69
Silicon doping: 1e+15 cm^-3; temperature: 300 K
n-type silicon, accumulation drop: 0.211 V
p-type silicon in the dark, depletion width: 10.8 um
p-type silicon in the dark, extra drop: 89.8 V
p-type silicon, peak field: 0.167 MV/cm
p-type silicon, time to 50 V in total: 0.558 ms
Chuck dielectric: 0.1 mm, permittivity 9.0
Chuck capacitance: 0.0797 nF/cm2
On chuck, time to 50 V in total: 0.0243 ms
success
```
